\section*{Constant effective diffusivity in vacancy-limited Frank-Turnbull diffusion}

\section{The physical situation}

A crystal that contains no impurity is heated in contact with a source of impurity A. Once equilibrium is reached, most dissolved A atoms are on lattice sites, where they hardly move. A few sit between lattice sites and move quickly. An interstitial atom becomes substitutional when it meets an empty site:
\begin{equation}
A_i+V\rightleftharpoons A_s .
\label{reaction}
\end{equation}
This is the Frank--Turnbull, or dissociative, mechanism. Each new substitutional atom uses up one vacancy. If A dissolves far more abundantly than vacancies do, the vacancies present at the start are soon spent, and more must diffuse in from the surface. How does the substitutional profile then spread, and why should a process with three species and a nonlinear reaction have a constant diffusivity?

\section{Balances and conventions}

Let $C_i$, $C_V$ and $C_s$ be the concentrations of interstitial A, vacancies and substitutional A. A star marks the value in equilibrium with the outside source at the fixed temperature. Depth $x$ is measured inward from the surface, where all three concentrations have their starred values. The midplane of the wafer, at $x=L$, carries no flux by symmetry.

We take $A_s$ as immobile, the solution as dilute and the species as uncharged. There are no vacancy sources inside the crystal, and reaction \eqref{reaction} is the one way to form $A_s$. The last sections examine charge, internal vacancy sources and a second reaction. With $R$ the net rate of forming $A_s$ per volume,
\begin{align}
\partial_t C_i&=D_i\,\partial_x^2C_i-R, \label{bi}\\
\partial_t C_V&=D_V\,\partial_x^2C_V-R, \label{bv}\\
\partial_t C_s&=R,\qquad R=k_fC_iC_V-k_rC_s. \label{bs}
\end{align}
In equilibrium $R=0$, which fixes the reverse rate constant:
\begin{equation}
k_r=k_f\frac{C_i^*C_V^*}{C_s^*}.
\label{kr}
\end{equation}
Define the relative concentrations $u=C_i/C_i^*$, $v=C_V/C_V^*$ and $s=C_s/C_s^*$. Inserting them and \eqref{kr} in \eqref{bs} gives
\begin{equation}
R=k_fC_i^*C_V^*(uv-s)=k_rC_s^*(uv-s),\qquad \partial_ts=k_r(uv-s).
\label{relative}
\end{equation}

\section{When the reaction is in local equilibrium}

From \eqref{relative}, $uv-s=k_r^{-1}\partial_ts$. Over an anneal of length $t$ the derivative is of order $1/t$, so the mismatch is of order $1/(k_rt)$. If $k_rt\gg1$,
\begin{equation}
s=uv .
\label{mass}
\end{equation}

This condition can be read as a length. A vacancy among interstitials at concentration $C_i^*$ survives for a mean time $1/(k_fC_i^*)$ and wanders about
\begin{equation}
\ell=\sqrt{\frac{D_V}{k_fC_i^*}} .
\end{equation}
Equation \eqref{kr} then gives $k_r=(D_V/\ell^2)(C_V^*/C_s^*)$, so that
\begin{equation}
k_rt=\frac{(D_VC_V^*/C_s^*)\,t}{\ell^2}.
\label{krt}
\end{equation}
The numerator will turn out to be the squared diffusion length of $A_s$, apart from a factor $1+C_V^*/C_s^*$, which is of order one unless $C_V^*\gg C_s^*$. Local equilibrium therefore requires a profile much deeper than the capture length $\ell$.

To estimate $k_f$, suppose that partners react whenever they come within a radius $r_c$. The steady concentration around an absorbing sphere is $C(\rho)=C_\infty(1-r_c/\rho)$, and the inward current is $4\pi\rho^2D\,C'(\rho)=4\pi r_cDC_\infty$. Since both partners move, $D=D_i+D_V$, and
\begin{equation}
k_f=4\pi r_c(D_i+D_V).
\end{equation}
A reaction barrier would lower this value.

\section{The effective diffusivity}

Suppose that interstitials arrive so easily that $u=1$ throughout the region of interest. The next section finds when this is justified. Then \eqref{mass} becomes
\begin{equation}
v=s,\qquad C_V=\frac{C_V^*}{C_s^*}\,C_s .
\label{vs}
\end{equation}
Where A is below its substitutional solubility, vacancies are undersaturated by the same factor. The abundant interstitials consume them until this ratio is reached.

Adding \eqref{bv} and \eqref{bs} removes the reaction rate:
\begin{equation}
\partial_t(C_s+C_V)=D_V\,\partial_x^2C_V .
\label{sum}
\end{equation}
The quantity $C_s+C_V$ counts free vacancies and those already filled by A. Only the free ones move. Inserting \eqref{vs} on both sides gives
\begin{equation}
\left(1+\frac{C_V^*}{C_s^*}\right)\partial_tC_s
=D_V\frac{C_V^*}{C_s^*}\,\partial_x^2C_s .
\end{equation}
Dividing by the bracket and multiplying numerator and denominator by $C_s^*$,
\begin{equation}
\boxed{\;\partial_tC_s=D_{\rm eff}\,\partial_x^2C_s,\qquad
D_{\rm eff}=\frac{D_VC_V^*}{C_s^*+C_V^*}\;}
\label{deff}
\end{equation}
and, when $C_s^*\gg C_V^*$,
\begin{equation}
D_{\rm eff}\simeq\frac{D_VC_V^*}{C_s^*}.
\label{limit}
\end{equation}

The fraction $C_V^*/(C_s^*+C_V^*)$ is the share of the counted vacancies that is free to move. It does not depend on position, because \eqref{vs} is a proportionality, and this makes $D_{\rm eff}$ constant. The large solubility ratio is not needed for constancy. It simplifies the formula and makes the diffusion slow. The limit \eqref{limit} exceeds \eqref{deff} by the relative amount $C_V^*/C_s^*$.

\section{When interstitials are fast enough}

We now calculate the drop in $u$ that supplies the growing profile. Once the wafer has filled with interstitials, their storage term in \eqref{bi} is small, and $D_iC_i^*\partial_x^2u=R$. To leading order $R=C_s^*\partial_ts=C_s^*D_{\rm eff}\partial_x^2s$, hence
\begin{equation}
D_iC_i^*\,\partial_x^2u=C_s^*D_{\rm eff}\,\partial_x^2s .
\end{equation}
Both gradients vanish at $x=L$, so one integration gives $D_iC_i^*\partial_xu=C_s^*D_{\rm eff}\partial_xs$. Integrating from the surface, where $u=s=1$,
\begin{equation}
1-u=\lambda\,\frac{C_s^*}{C_s^*+C_V^*}\,(1-s),\qquad
\lambda=\frac{D_VC_V^*}{D_iC_i^*}.
\label{drop}
\end{equation}
The requirement is $\lambda\ll1$. It compares products of diffusivity and concentration, since these set the fluxes. A large $D_i$ alone is not enough if $C_i^*$ is tiny.

Before the wafer has filled, $u$ also falls with depth because interstitials are still spreading inward. If their capture is ignored, $u=\operatorname{erfc}[x/(2\sqrt{D_it})]$. At $x=2\sqrt{D_{\rm eff}t}$ the drop is about $(2/\sqrt\pi)\sqrt{D_{\rm eff}/D_i}$. Capture by the vacancies present at the start makes it larger, especially when they outnumber the interstitials. Since $D_{\rm eff}/D_i=\lambda C_i^*/(C_s^*+C_V^*)$, this drop is small when $\lambda\ll1$ and $C_i^*<C_s^*+C_V^*$, but it scales as $\sqrt\lambda$ rather than $\lambda$. For the parameters of the example below, a thick crystal has a drop of $4.4\times10^{-3}$ at this depth, against $3.6\times10^{-3}$ from the estimate without capture and about $2\times10^{-4}$ in the filled wafer.

The opposite limit, $\lambda\gg1$, shows what happens when the roles are exchanged. Vacancies are then easily supplied, $v\simeq1$ and $s=u$. Adding \eqref{bi} and \eqref{bs} gives, by the same algebra,
\begin{equation}
D_{\rm eff}^{(i)}=\frac{D_iC_i^*}{C_s^*+C_i^*}.
\end{equation}
This is again constant, but now interstitials control it. Between the limits both $u$ and $v$ vary, and neither formula applies.

\section{The profile in an initially pure crystal}

At the start $C_s=0$ and $C_V=C_V^*$. Interstitials sweep through and fill vacancies until $v=s$, before the vacancies have moved far. Locally $C_s+C_V$ keeps its initial value, so with $v=s=s_b$,
\begin{equation}
(C_s^*+C_V^*)s_b=C_V^*,\qquad
s_b=\frac{C_V^*}{C_s^*+C_V^*}.
\label{background}
\end{equation}
The slow profile grows on this background, $C_b=s_bC_s^*$.

Write $s=s_b+(1-s_b)f(\eta)$ with $\eta=x/(2\sqrt{D_{\rm eff}t})$. Since $\partial_t\eta=-\eta/(2t)$ and $(\partial_x\eta)^2=1/(4D_{\rm eff}t)$, the diffusion equation becomes
\begin{equation}
-\frac{\eta}{2t}f'=\frac{1}{4t}f''\quad\Longrightarrow\quad f''=-2\eta f' .
\end{equation}
Thus $f'$ is proportional to $e^{-\eta^2}$. For a profile much shallower than the wafer, $f(0)=1$ and $f(\infty)=0$, which select $f=\operatorname{erfc}\eta$:
\begin{equation}
C_s=C_b+(C_s^*-C_b)\operatorname{erfc}\frac{x}{2\sqrt{D_{\rm eff}t}} .
\label{profile}
\end{equation}
Integration by parts gives $\int_0^\infty\operatorname{erfc}\eta\,d\eta=(2/\sqrt\pi)\int_0^\infty\eta e^{-\eta^2}d\eta=1/\sqrt\pi$. The substitutional dose above background is therefore
\begin{equation}
Q=2(C_s^*-C_b)\sqrt{\frac{D_{\rm eff}t}{\pi}} .
\label{dose}
\end{equation}

\section{Example: chromium in gallium arsenide}

Chromium in GaAs resides mainly on gallium sites and has a mobile interstitial form. We assume that it moves by \eqref{reaction} with gallium vacancies. The following values are rough choices for an anneal of 3600 s at 1173 K:
\begin{align*}
C_s^*&=5\times10^{16}\ {\rm cm^{-3}}, &
C_V^*&=5\times10^{14}\ {\rm cm^{-3}},\\
C_i^*&=2\times10^{15}\ {\rm cm^{-3}}, &
D_V&=10^{-9}\ {\rm cm^2/s},\\
D_i&=10^{-6}\ {\rm cm^2/s}, & r_c&=0.5\ {\rm nm}.
\end{align*}
The half thickness is $L=250\,000$ nm.

The conditions come first. The supply ratio is
\begin{equation}
\lambda=\frac{10^{-9}\times5\times10^{14}}{10^{-6}\times2\times10^{15}}
=2.5\times10^{-4},
\end{equation}
and the capture length is $\ell=8.9$ nm. Interstitials cross the half wafer in a time of order $L^2/D_i=625$ s, well within the anneal. The effective diffusivity is
\begin{equation}
D_{\rm eff}=\frac{10^{-9}\times5\times10^{14}}{5.05\times10^{16}}
=9.9\times10^{-12}\ {\rm cm^2/s},
\end{equation}
or $9.9\times10^4$ \AA$^2$/s. The simple limit gives $1.0\times10^{-11}$ cm$^2$/s, which is 1\% higher, as expected for $C_s^*/C_V^*=100$.

The diffusion width $2\sqrt{D_{\rm eff}t}$ is 3776 nm, far greater than $\ell$ and far less than $L$. The background is $C_b=4.95\times10^{14}$ cm$^{-3}$, nearly the original vacancy concentration. The dose \eqref{dose} is $1.05\times10^{13}$ cm$^{-2}$. To find where $C_s=0.1C_s^*$, we solve
\begin{equation}
\operatorname{erfc}\eta=\frac{0.1-0.0099}{1-0.0099}=0.091,\qquad
\eta=1.195,
\end{equation}
so $x=1.195\times3776\ {\rm nm}\simeq4510$ nm, or $4.51\times10^4$ \AA. At this depth vacancies are also at one tenth of their equilibrium concentration.

Equations \eqref{bi}--\eqref{bs} can also be solved without assuming $s=uv$ or $u=1$. For the same parameters this was done with finite volumes in depth and a stiff time integrator. The values of $C_s$, in cm$^{-3}$, are:
\begin{center}
\begin{tabular}{rcc}
Depth (nm) & Eq.~\eqref{profile} & Full equations\\
2000 & $2.296\times10^{16}$ & $2.296\times10^{16}$\\
4000 & $7.133\times10^{15}$ & $7.130\times10^{15}$\\
6000 & $1.714\times10^{15}$ & $1.718\times10^{15}$\\
8000 & $6.303\times10^{14}$ & $6.331\times10^{14}$
\end{tabular}
\end{center}
The extra digits serve this comparison; the material parameters do not deserve them. The last column comes from a grid of 160 points and is not converged in its last digits. Refining the grid moves the entries at 4000, 6000 and 8000 nm to $7.133\times10^{15}$, $1.715\times10^{15}$ and $6.309\times10^{14}$, closer to \eqref{profile}. The largest difference over the wafer then falls from $1.4\times10^{-4}$ to about $6\times10^{-5}$ of $C_s^*$, near 1500 nm. At 30\,000 nm, far below the profile, the full solution has $1-u=2.45\times10^{-4}$, in agreement with \eqref{drop}.

Further solutions show which species controls the uptake. We infer $D_{\rm eff}$ from the dose through \eqref{dose}. Doubling $D_V$ with the other material parameters fixed multiplies it by 2.00. Raising $D_i$ tenfold instead leaves it unchanged to three digits. Lowering $D_i$ to $5\times10^{-11}$ cm$^2$/s makes $\lambda=5$, and the profile then departs from \eqref{profile} by as much as $0.39C_s^*$.

A last case separates constancy from the solubility ratio. Set $C_V^*=C_s^*=5\times10^{16}$ cm$^{-3}$ and raise $D_i$ to $10^{-4}$ cm$^2$/s, so that $\lambda$ stays at $2.5\times10^{-4}$. Equation \eqref{deff} gives the constant $D_V/2$, and its profile differs from the full solution by no more than about $10^{-4}C_s^*$. Using \eqref{limit}, which would give $D_V$, produces an error of $0.083C_s^*$.

\section{Kick-out and the tail}

A substitutional atom can also form by displacing a host atom, $A_i\rightleftharpoons A_s+I$, where $I$ is a host self-interstitial. Local equilibrium with $u=1$ gives $C_I=C_I^*/s$. Vacancies are consumed when $A_s$ forms and self-interstitials are released, so the balance free of reaction terms is
\begin{equation}
\partial_t(C_s+C_V-C_I)=\partial_x^2(D_VC_V-D_IC_I).
\end{equation}
Recombination of $V$ with $I$ removes one of each and cancels here. If $C_V$ and $C_I$ are negligible in the storage term, inserting $C_V=C_V^*s$ and $C_I=C_I^*/s$ gives
\begin{equation}
C_s^*\partial_ts=\partial_x\!\left[\left(D_VC_V^*+\frac{D_IC_I^*}{s^2}\right)\partial_xs\right].
\end{equation}
The diffusivity is now
\begin{equation}
D(s)=\frac{D_VC_V^*}{C_s^*}\left(1+\frac{\kappa}{s^2}\right),\qquad
\kappa=\frac{D_IC_I^*}{D_VC_V^*}.
\end{equation}
It is no longer constant, and the correction grows toward the tail. To keep it below 10\% down to $s=0.1$, we need $\kappa<0.1\times0.1^2=10^{-3}$. This is a severe condition. Chromium in GaAs probably does not meet it. Published fits of gallium self-diffusion suggest $\kappa$ of order $10^{-2}$ at 1173 K under one atmosphere of As$_4$ and above 1 under gallium-rich conditions, and measured chromium in-diffusion profiles have been attributed mainly to kick-out. With $\kappa=7\times10^{-3}$, $C_s$ at 6000 nm rises from $0.034C_s^*$ to $0.050C_s^*$, while the depth at $0.1C_s^*$ hardly moves; with $\kappa$ near 10 that depth grows about tenfold. The example therefore illustrates the dissociative mechanism, and a constant diffusivity for real chromium in-diffusion remains an assumption. It is least secure in the tail, but if $\kappa$ is not small it fails nearer the surface too.

\section{Charge}

Suppose that vacancies carry charge $-z$, and treat substitutional chromium as a fully ionized single acceptor. Chromium is in fact a deep acceptor and may be only partly ionized at 1173 K, so the numbers below illustrate the effect and do not predict it. Let $\nu=n/n_i$, where $n$ is the electron density and $n_i$ the intrinsic density. Neutrality, $n_i(1/\nu-\nu)=C_s$, gives
\begin{equation}
\ln\nu=-\operatorname{arsinh}b,\qquad b=\frac{C_s}{2n_i}.
\end{equation}
With uniform interstitial chemical activity, mass action becomes $C_V\propto C_s\nu^{z-1}$. The vacancy flux including drift in the internal field is $-D_V(\partial_xC_V-zC_V\partial_x\ln\nu)$. Its bracket is proportional to
\begin{equation}
\nu^{z-1}(\partial_xC_s-C_s\partial_x\ln\nu)
=\nu^{z-1}\left(1+\frac{b}{\sqrt{1+b^2}}\right)\partial_xC_s .
\end{equation}
The factor before $\partial_xC_s$ is the local diffusivity relative to its dilute value. For a rough $n_i=2\times10^{17}$ cm$^{-3}$, $b=0.125$ at the surface and the Fermi level shifts by $-0.013$ eV. The factor is 1.12 for $z=1$ and 0.88 for $z=3$. For these two charges $D_{\rm eff}$ thus changes across the profile by about 12\%, in opposite directions. For $z=2$ the two effects nearly cancel, and the factor is 0.99.

\section{The model beside a real wafer}

An uncertain input that directly sets the depth is the product $D_VC_V^*$. In GaAs it depends on arsenic pressure and doping as well as temperature. A tenfold change in $D_V$, with the solubilities fixed, changes the depth by $\sqrt{10}\simeq3.2$, so the example gives a scale of micrometres and not a prediction for a particular wafer.

Real wafers also contain dislocations, which can supply vacancies internally. For a rough density of $10^4$ cm$^{-2}$, cylinders of radius $2\sqrt{D_{\rm eff}t}$ around them occupy 0.45\% of the volume. Filling these cylinders to $C_s^*$ would raise the mean concentration by about $2.2\times10^{14}$ cm$^{-3}$, nearly half of $C_b$. The actual rise is much smaller, because the concentration around a thin line source falls steeply away from its core. For a core of radius 0.5 nm held at $C_s^*$, radial diffusion with the same $D_{\rm eff}$ gives about $1.4\times10^{13}$ cm$^{-3}$, or 3\% of $C_b$. At this density dislocations hardly change the mean background, although $C_s$ is high close to each one.

Finally, $C_s$ is not the total chromium concentration. During the anneal, interstitials add a nearly uniform $2\times10^{15}$ cm$^{-3}$. This is 4\% of $C_s^*$, but it exceeds $C_s$ at 6000 nm. The impurity is mainly substitutional near the surface and mainly interstitial deeper down. A measurement of total chromium after cooling would also depend on where those interstitials go during the cooling, which this isothermal model does not describe.
